# How Response Errors Limit Linear-Response U for Nearly Full d Shells: verification in Python

```python
"""
Result under test: linear-response U = 1/chi0 - 1/chi is ill-conditioned for a
nearly full d shell, since an error delta in chi changes 1/chi by -delta/chi^2.
chi  : self-consistent response dn/dalpha of the d occupation (1/eV, negative)
chi0 : the same response at frozen mean-field potential (1/eV, negative)
Model: ten equal spin-orbital channels, each with a d level coupled by t to an
empty level at height gap; one electron per channel; mean-field shift U*(n-n_ref).
The d projector may be rotated by theta towards the empty orbital.
Energies are in eV, occupations in electrons.
"""
import numpy as np
from scipy.optimize import brentq

CHANNELS = 10
U = 8.0
gap = 10.0
chi_target = -0.02
delta = 0.001
chi0_target = 1.0 / (U + 1.0 / chi_target)


def two_level_chi0(coupling):
    return -20.0 * coupling**2 / (gap**2 + 4.0 * coupling**2) ** 1.5


t = brentq(lambda x: two_level_chi0(x) - chi0_target, 0.1, 3.0, xtol=1e-14)


def occupations(alpha, theta, shift):
    """Occupations of the original d orbital and of the rotated projector."""
    p = np.array([np.cos(theta), np.sin(theta)])
    h = np.array([[shift, t], [t, gap]]) + alpha * np.outer(p, p)
    v = np.linalg.eigh(h)[1][:, 0]
    return CHANNELS * v[0] ** 2, CHANNELS * (p @ v) ** 2


n_ref = occupations(0.0, 0.0, 0.0)[0]


def bare(alpha, theta=0.0):
    return occupations(alpha, theta, 0.0)[1]


def screened(alpha, theta=0.0):
    def mismatch(n):
        return occupations(alpha, theta, U * (n - n_ref))[0] - n
    n = brentq(mismatch, 0.0, 10.0, xtol=1e-14, rtol=1e-14)
    return occupations(alpha, theta, U * (n - n_ref))[1]


def slope(function, a):
    return (function(a) - function(-a)) / (2.0 * a)


# Responses from diagonalization, and recovery of the interaction put in
small = 0.002
chi0 = slope(bare, small)
chi = slope(screened, small)
U_found = 1.0 / chi0 - 1.0 / chi
w = n_ref / CHANNELS
R = np.sqrt(gap**2 + 4.0 * t**2)
assert abs(chi0 + 20.0 * w * (1.0 - w) / R) < 1e-7
assert abs(chi - chi_target) < 1e-6
assert abs(U_found - U) < 1e-3

# Filled ligand level: only occupied-empty pairs contribute to the response
ligand_level, t_ligand = 3.0, 1.0


def three_level(alpha, t_empty):
    h = np.array([[alpha, t_ligand, t_empty],
                  [t_ligand, ligand_level, 0.0],
                  [t_empty, 0.0, gap]])
    return np.linalg.eigh(h)


def three_level_n(alpha, t_empty):
    v = three_level(alpha, t_empty)[1]
    return CHANNELS * np.sum(v[0, :2] ** 2)


chi0_ligand = slope(lambda a: three_level_n(a, t), small)
e3, v3 = three_level(0.0, t)
pair_sum = -20.0 * sum(v3[0, o]**2 * v3[0, 2]**2 / (e3[2] - e3[o])
                       for o in (0, 1))
assert abs(chi0_ligand - pair_sum) < 1e-7
chi0_filled_only = slope(lambda a: three_level_n(a, 0.0), small)
assert abs(chi0_filled_only) < 1e-10
ligand_d_weight = three_level(0.0, 0.0)[1][0, 1] ** 2
assert ligand_d_weight > 0.01

# Error of the inverse: exact arithmetic against the expansion
first_order = delta / chi_target**2
rise = abs(1.0 / (chi_target + delta)) - abs(1.0 / chi_target)
fall = abs(1.0 / chi_target) - abs(1.0 / (chi_target - delta))
second_order = delta**2 / abs(chi_target) ** 3
assert abs((rise + fall) / 2.0 - first_order) < 0.01 * first_order
assert abs((rise - fall) / 2.0 - second_order) < 0.01 * second_order
chi_open = -0.2
open_change = abs(1.0 / (chi_open + delta)) - abs(1.0 / chi_open)
assert abs(open_change - delta / chi_open**2) < 0.01 * open_change


# Errors in both responses, evaluated without linearization
def U_with_errors(error0, error):
    return 1.0 / (chi0 + error0) - 1.0 / (chi + error)


gain0, gain = 1.0 / chi0**2, 1.0 / chi**2
sigma_U = delta * np.hypot(gain0, gain)


def half_spread(sign0):
    return abs(U_with_errors(sign0 * delta, delta)
               - U_with_errors(-sign0 * delta, -delta)) / 2.0


same_error = half_spread(1.0)
opposite_error = half_spread(-1.0)
assert abs(same_error - delta * (gain - gain0)) < 0.03 * same_error
assert abs(opposite_error - delta * (gain + gain0)) < 0.01 * opposite_error
relative = delta / abs(chi_target)
U_common = U_with_errors(relative * chi0, relative * chi)
assert abs(U_common - U / (1.0 + relative)) < 1e-3

# Random noise on the four occupations of a finite-difference calculation
rng = np.random.default_rng(12)


def noisy_U(a, sigma_n, samples=200000):
    z = sigma_n * rng.standard_normal((4, samples))
    x0 = (bare(a) + z[0] - bare(-a) - z[1]) / (2.0 * a)
    x = (screened(a) + z[2] - screened(-a) - z[3]) / (2.0 * a)
    return np.std(1.0 / x0 - 1.0 / x)


a_small, a_large = 0.05, 0.5
sigma_n = np.sqrt(2.0) * a_small * delta
spread_small = noisy_U(a_small, sigma_n)
spread_large = noisy_U(a_large, sigma_n)
assert abs(spread_small / sigma_U - 1.0) < 0.03
assert abs(spread_large / (sigma_U * a_small / a_large) - 1.0) < 0.03
U_large_step = 1.0 / slope(bare, a_large) - 1.0 / slope(screened, a_large)
bias_large = U_large_step - U
assert abs(bias_large) < spread_large
goal = 0.1
chi_needed = goal / np.hypot(gain0, gain)
n_needed_small = np.sqrt(2.0) * a_small * chi_needed
n_needed_large = np.sqrt(2.0) * a_large * chi_needed
assert abs(noisy_U(a_small, n_needed_small) / goal - 1.0) < 0.03

# Dependence on the projector, with no noise
theta = 0.02
phi = 0.5 * np.arctan2(2.0 * t, gap)
U_rotated, n_rotated = {}, {}
for angle in (-theta, theta):
    x0 = slope(lambda a: bare(a, angle), small)
    x = slope(lambda a: screened(a, angle), small)
    U_rotated[angle] = 1.0 / x0 - 1.0 / x
    n_rotated[angle] = bare(0.0, angle)
    r2 = (np.sin(2.0 * (phi + angle)) / np.sin(2.0 * phi)) ** 2
    assert abs(U_rotated[angle] - U / r2) < 2e-3

# Intersite response: an illustrative second site in the response matrix
neighbour, intersite = -0.1, 0.01
matrix = np.array([[chi_target, intersite], [intersite, neighbour]])
inverse = np.linalg.inv(matrix)
bump = np.diag([delta, 0.0])
matrix_change = abs(np.linalg.inv(matrix + bump)[0, 0]
                    - np.linalg.inv(matrix - bump)[0, 0]) / 2.0
matrix_first_order = delta * inverse[0, 0] ** 2
assert abs(matrix_change / matrix_first_order - 1.0) < 0.01


# Potential of the occupation correction (U/2) sum n_i (1-n_i)
def correction_energy(n_i, strength):
    return 0.5 * strength * n_i * (1.0 - n_i)


step = 1e-4
level_shift = (correction_energy(w + step, first_order)
               - correction_energy(w - step, first_order)) / (2.0 * step)
assert abs(level_shift - first_order * (0.5 - w)) < 1e-8

print(f"Model interaction U: {U:.2f} eV")
print(f"Height of empty level: {gap:.2f} eV")
print(f"Coupling t: {t:.4f} eV")
print(f"Level splitting R: {R:.4f} eV")
print(f"d occupation: {n_ref:.4f} electrons of {CHANNELS}")
print(f"d weight per channel w: {w:.5f}")
print(f"Frozen response chi0: {chi0:.6f} 1/eV")
print(f"Self-consistent response chi: {chi:.6f} 1/eV")
print(f"Difference chi - chi0: {chi - chi0:.6f} 1/eV")
print(f"1/chi0: {1/chi0:.3f} eV")
print(f"1/chi: {1/chi:.3f} eV")
print(f"U recovered from responses: {U_found:.4f} eV")
print(f"Assumed response error: {delta:.4f} 1/eV")
print(f"First-order change of 1/chi: {first_order:.3f} eV")
print(f"Second-order term: {second_order:.3f} eV")
print(f"Exact rise of 1/|chi|, weaker response: {rise:.3f} eV")
print(f"Exact fall of 1/|chi|, stronger response: {fall:.3f} eV")
print(f"Open-shell comparison response: {chi_open:.2f} 1/eV")
print(f"Open-shell change of inverse: {open_change:.4f} eV")
print(f"First-order change of 1/chi0: {delta*gain0:.3f} eV")
print(f"U error, independent errors (rms): {sigma_U:.3f} eV")
print(f"U error, opposite errors: {opposite_error:.3f} eV")
print(f"U error, equal absolute errors: {same_error:.3f} eV")
print(f"Common relative error: {100*relative:.1f} percent")
print(f"U with common relative increase: {U_common:.3f} eV")
print(f"Small level shift a: {a_small:.2f} eV")
print(f"Occupation noise giving assumed error: {sigma_n:.2e} electrons")
print(f"Sampled U spread at small shift: {spread_small:.3f} eV")
print(f"Large level shift a: {a_large:.2f} eV")
print(f"Sampled U spread at large shift: {spread_large:.3f} eV")
print(f"Curvature bias of U at large shift: {bias_large:.3f} eV")
print(f"Chosen goal for U error: {goal:.2f} eV")
print(f"Response error allowed by goal: {chi_needed:.2e} 1/eV")
print(f"Occupation noise allowed, small shift: {n_needed_small:.2e} electrons")
print(f"Occupation noise for scatter alone to equal goal, large shift (bias excluded): {n_needed_large:.2e} electrons")
print(f"Mixing angle phi: {phi:.4f} rad")
print(f"Projector rotation: {theta:.3f} rad")
print(f"Projector weight moved: {100*np.sin(theta)**2:.3f} percent")
print(f"U, projector rotated by +theta: {U_rotated[theta]:.3f} eV")
print(f"U, projector rotated by -theta: {U_rotated[-theta]:.3f} eV")
print(f"d occupation at +theta: {n_rotated[theta]:.4f} electrons")
print(f"d occupation at -theta: {n_rotated[-theta]:.4f} electrons")
print(f"Filled ligand level above d: {ligand_level:.2f} eV")
print(f"Coupling d to filled ligand: {t_ligand:.2f} eV")
print(f"d weight in ligand state, no empty mixing: {ligand_d_weight:.4f}")
print(f"Size of chi0, filled mixing only: {abs(chi0_filled_only):.1e} 1/eV")
print(f"chi0 with filled and empty mixing: {chi0_ligand:.6f} 1/eV")
print(f"Illustrative neighbour response: {neighbour:.3f} 1/eV")
print(f"Illustrative intersite response: {intersite:.3f} 1/eV")
print(f"Site element of inverse matrix: {inverse[0, 0]:.3f} eV")
print(f"Its change for assumed error: {matrix_change:.3f} eV")
print(f"d potential shift for first-order U error: {level_shift:.3f} eV")
print("finished without a failed check")
```

Output:

```
Model interaction U: 8.00 eV
Height of empty level: 10.00 eV
Coupling t: 1.1328 eV
Level splitting R: 10.2534 eV
d occupation: 9.8764 electrons of 10
d weight per channel w: 0.98764
Frozen response chi0: -0.023810 1/eV
Self-consistent response chi: -0.020000 1/eV
Difference chi - chi0: 0.003810 1/eV
1/chi0: -42.000 eV
1/chi: -50.000 eV
U recovered from responses: 8.0000 eV
Assumed response error: 0.0010 1/eV
First-order change of 1/chi: 2.500 eV
Second-order term: 0.125 eV
Exact rise of 1/|chi|, weaker response: 2.632 eV
Exact fall of 1/|chi|, stronger response: 2.381 eV
Open-shell comparison response: -0.20 1/eV
Open-shell change of inverse: 0.0251 eV
First-order change of 1/chi0: 1.764 eV
U error, independent errors (rms): 3.060 eV
U error, opposite errors: 4.273 eV
U error, equal absolute errors: 0.739 eV
Common relative error: 5.0 percent
U with common relative increase: 7.619 eV
Small level shift a: 0.05 eV
Occupation noise giving assumed error: 7.07e-05 electrons
Sampled U spread at small shift: 3.094 eV
Large level shift a: 0.50 eV
Sampled U spread at large shift: 0.304 eV
Curvature bias of U at large shift: 0.103 eV
Chosen goal for U error: 0.10 eV
Response error allowed by goal: 3.27e-05 1/eV
Occupation noise allowed, small shift: 2.31e-06 electrons
Occupation noise for scatter alone to equal goal, large shift (bias excluded): 2.31e-05 electrons
Mixing angle phi: 0.1114 rad
Projector rotation: 0.020 rad
Projector weight moved: 0.040 percent
U, projector rotated by +theta: 5.788 eV
U, projector rotated by -theta: 11.820 eV
d occupation at +theta: 9.8283 electrons
d occupation at -theta: 9.9167 electrons
Filled ligand level above d: 3.00 eV
Coupling d to filled ligand: 1.00 eV
d weight in ligand state, no empty mixing: 0.0840
Size of chi0, filled mixing only: 4.4e-13 1/eV
chi0 with filled and empty mixing: -0.024770 1/eV
Illustrative neighbour response: -0.100 1/eV
Illustrative intersite response: 0.010 1/eV
Site element of inverse matrix: -52.632 eV
Its change for assumed error: 2.778 eV
d potential shift for first-order U error: -1.219 eV
finished without a failed check
```
